**Fröhlich coupling, radius and mass for GaAs, CdTe and KCl**

The program evaluates α = κ √[(m/mₑ) Ry/(ħω)], R = √(ħ/(2mω)) and the Lee–Low–Pines mass ratio m\*/m = 1 + α/6. Here m is the band mass, ω the optical phonon frequency, Ry the Rydberg energy, and κ = 1/ε∞ − 1/εs the difference of the inverse high-frequency and static dielectric constants. It asserts that the phonon-mediated potential of two static charges reproduces the change in Coulomb screening. It also minimizes the coherent-state energy over discretized phonon amplitudes and asserts that the resulting rest energy, phonon number and mass agree with −αħω, α/2 and 1 + α/6. The curvature from second-order perturbation theory is obtained by direct quadrature and compared with 1/6. With rough material inputs, the output gives α of about 0.07, 0.31 and 3.7, and Lee–Low–Pines mass ratios of about 1.01, 1.05 and 1.6. Rounding of the inputs alone lets α for GaAs range from 0.035 to 0.108. For KCl the unexpanded perturbative mass ratio is 2.6, so first-order information does not settle the mass there.

## Program and output

```python
"""
Froehlich polaron: coupling constant, radius and mass enhancement.

Result under test:
    R     = sqrt(hbar/(2 m omega))
    alpha = kappa*sqrt((m/me)*Ry/(hbar omega)), kappa = 1/eps_inf - 1/eps_s
    m*/m  = 1 + alpha/6   (Lee-Low-Pines variational state, LLP)
m: band mass; omega: longitudinal optical phonon frequency;
eps_inf, eps_s: high-frequency and static relative dielectric constants.
Dimensionless parts use hbar*omega, R and hbar/R as units of energy,
length and momentum, so the bare kinetic energy is P**2.
Material inputs are rough recalled values, not precise measurements.
"""
import math
from itertools import product

import mpmath as mp
import numpy as np
from scipy import constants as sc
from scipy.integrate import dblquad
from scipy.optimize import minimize

RYDBERG_EV = sc.physical_constants["Rydberg constant times hc in eV"][0]


def coupling(mass, phonon_mev, eps_inf, eps_s):
    kappa = 1 / eps_inf - 1 / eps_s
    return kappa * math.sqrt(mass * RYDBERG_EV / (phonon_mev * 1e-3))


def radius_si(mass, phonon_mev):
    omega = phonon_mev * 1e-3 * sc.e / sc.hbar
    return math.sqrt(sc.hbar / (2 * mass * sc.m_e * omega))


# Static source: diagonalize one linearly displaced oscillator.
levels = np.arange(60)
lowering = np.diag(np.sqrt(levels[1:]), 1)
source = 0.8
oscillator = np.diag(levels.astype(float)) + source * (lowering + lowering.T)
ground_energy = np.linalg.eigvalsh(oscillator)[0]
assert abs(ground_energy + source**2) < 1e-10

# Mean squared phonon number of a coherent state, by explicit sum.
amplitude = 1.3
probability = np.array([math.exp(-amplitude**2) * amplitude**(2 * int(n))
                        / math.factorial(int(n)) for n in levels])
mean_square = np.sum(probability * levels**2)
assert abs(mean_square - amplitude**4 - amplitude**2) < 1e-10

# Phonon modes on a product grid; q = tan(theta) covers all wave numbers.
x_nodes, x_weights = np.polynomial.legendre.leggauss(24)
theta = (x_nodes + 1) * math.pi / 4
q_nodes = np.tan(theta)
q_weights = x_weights * math.pi / 4 / np.cos(theta)**2
mu_nodes, mu_weights = np.polynomial.legendre.leggauss(8)
q_grid, mu_grid = np.meshgrid(q_nodes, mu_nodes, indexing="ij")
q_mode = q_grid.ravel()
q_parallel = (q_grid * mu_grid).ravel()
mode_weight = np.outer(q_weights, mu_weights).ravel()


def minimize_cloud(alpha, momentum):
    """Minimize the coherent-state energy over all mode amplitudes."""
    strength = np.sqrt(alpha / math.pi * mode_weight)
    scale = np.sqrt(1 + q_mode**2)

    def energy_and_gradient(scaled):
        f = scaled / scale
        k = momentum - np.sum(q_parallel * f**2)
        energy = k**2 + np.sum((1 + q_mode**2) * f**2)
        energy -= 2 * np.sum(strength * f)
        gradient = -4 * k * q_parallel * f + 2 * (1 + q_mode**2) * f
        gradient -= 2 * strength
        return energy, gradient / scale

    found = minimize(energy_and_gradient, np.zeros(q_mode.size), jac=True,
                     method="L-BFGS-B",
                     options={"ftol": 1e-16, "gtol": 1e-10, "maxiter": 500})
    assert np.max(np.abs(found.jac)) < 1e-6
    return found.fun, np.sum((found.x / scale)**2)


def numerical_mass(alpha):
    """Mass ratio from energy differences, extrapolated to zero momentum."""
    rest_energy, phonons = minimize_cloud(alpha, 0.0)
    ratios = []
    for momentum in (0.05, 0.10):
        moving_energy = minimize_cloud(alpha, momentum)[0]
        ratios.append(momentum**2 / (moving_energy - rest_energy))
    return (4 * ratios[0] - ratios[1]) / 3, rest_energy, phonons


# Second-order perturbation theory: curvature of the one-phonon sum.
def one_phonon_sum(momentum):
    value = dblquad(lambda mu, q: 1 / (1 + q*q - 2*q*mu*momentum),
                    0, np.inf, -1, 1, epsabs=1e-10, epsrel=1e-10)[0]
    return value / math.pi


sum_at_rest = one_phonon_sum(0.0)
curvatures = [(one_phonon_sum(p) - sum_at_rest) / p**2 for p in (0.1, 0.2)]
curvature = (4 * curvatures[0] - curvatures[1]) / 3
assert abs(sum_at_rest - 1) < 1e-7
assert abs(curvature - 1 / 6) < 1e-4

# Fourier integral of the phonon-mediated potential of two static charges.
sine_integral = float(mp.quadosc(lambda x: mp.sin(x) / x,
                                 [0, mp.inf], omega=1))

# Entries: value, half a unit in its last quoted figure.
# Order: band mass / me, phonon energy / meV, eps_inf, eps_s.
materials = {
    "GaAs": ((0.067, 0.0005), (36, 0.5), (11, 0.5), (13, 0.5)),
    "CdTe": ((0.09, 0.005), (21, 0.5), (7.1, 0.05), (10, 0.5)),
    "KCl": ((0.43, 0.005), (26, 0.5), (2.2, 0.05), (4.8, 0.05)),
}
results = {}
print(f"Rydberg energy = {RYDBERG_EV:.4f} eV")
print(f"one-phonon curvature / alpha = {curvature:.5f} (1/6 = {1/6:.5f})")
for name, inputs in materials.items():
    mass, phonon_mev, eps_inf, eps_s = [entry[0] for entry in inputs]
    kappa = 1 / eps_inf - 1 / eps_s
    alpha = coupling(mass, phonon_mev, eps_inf, eps_s)
    radius = radius_si(mass, phonon_mev)

    # Mediated potential at 5 nm against the change in Coulomb repulsion.
    distance = 5e-9
    phonon_joule = phonon_mev * 1e-3 * sc.e
    mediated = -4 * alpha * phonon_joule * radius * sine_integral
    mediated /= math.pi * distance
    coulomb = sc.e**2 / (4 * math.pi * sc.epsilon_0 * distance)
    screening_change = coulomb / eps_s - coulomb / eps_inf
    assert abs(mediated / screening_change - 1) < 1e-7

    mass_numeric, rest_energy, phonons = numerical_mass(alpha)
    mass_llp = 1 + alpha / 6
    mass_inverse = 1 / (1 - alpha * curvature)
    assert abs(mass_numeric - mass_llp) < 2e-4
    assert abs(rest_energy + alpha) < 1e-8
    assert abs(phonons - alpha / 2) < 1e-5

    corners = [coupling(*corner) for corner in product(
        *[(value - half, value + half) for value, half in inputs])]
    results[name] = (alpha, min(corners), max(corners), radius,
                     mass_llp, mass_inverse, phonons)

    print(f"{name}: rough inputs m = {mass:g} me, "
          f"phonon energy = {phonon_mev:g} meV")
    print(f"  rough eps_inf = {eps_inf:g}, eps_s = {eps_s:g}")
    print(f"  kappa = {kappa:.5f}")
    print(f"  sqrt((m/me) Ry/(hbar omega)) = {alpha/kappa:.3f}")
    print(f"  radius R = {radius*1e9:.2f} nm")
    print(f"  alpha = {alpha:.4f}")
    print(f"  alpha range from input rounding = "
          f"{min(corners):.3f} to {max(corners):.3f}")
    print(f"  mean phonon number (LLP) = {phonons:.3f}")
    print(f"  energy shift (LLP) = {-alpha*phonon_mev:.1f} meV")
    print(f"  m*/m, LLP formula = {mass_llp:.4f}")
    print(f"  m*/m, numerical minimization = {mass_numeric:.4f}")
    print(f"  m*/m, unexpanded perturbation = {mass_inverse:.4f}")
    print(f"  polaron mass (LLP) = {mass*mass_llp:.4f} me")

# Claims about the three materials.
assert round(results["GaAs"][0], 2) == 0.07
assert round(results["CdTe"][0], 1) == 0.3
assert results["KCl"][1] > 3
assert results["KCl"][6] > 1
assert results["GaAs"][2] / results["GaAs"][1] > 2
assert abs(results["GaAs"][5] - results["GaAs"][4]) < 0.001
assert results["KCl"][5] - results["KCl"][4] > 0.5
print("verified")
```

It prints:

```
Rydberg energy = 13.6057 eV
one-phonon curvature / alpha = 0.16665 (1/6 = 0.16667)
GaAs: rough inputs m = 0.067 me, phonon energy = 36 meV
  rough eps_inf = 11, eps_s = 13
  kappa = 0.01399
  sqrt((m/me) Ry/(hbar omega)) = 5.032
  radius R = 3.97 nm
  alpha = 0.0704
  alpha range from input rounding = 0.035 to 0.108
  mean phonon number (LLP) = 0.035
  energy shift (LLP) = -2.5 meV
  m*/m, LLP formula = 1.0117
  m*/m, numerical minimization = 1.0117
  m*/m, unexpanded perturbation = 1.0119
  polaron mass (LLP) = 0.0678 me
CdTe: rough inputs m = 0.09 me, phonon energy = 21 meV
  rough eps_inf = 7.1, eps_s = 10
  kappa = 0.04085
  sqrt((m/me) Ry/(hbar omega)) = 7.636
  radius R = 4.49 nm
  alpha = 0.3119
  alpha range from input rounding = 0.254 to 0.370
  mean phonon number (LLP) = 0.156
  energy shift (LLP) = -6.5 meV
  m*/m, LLP formula = 1.0520
  m*/m, numerical minimization = 1.0520
  m*/m, unexpanded perturbation = 1.0548
  polaron mass (LLP) = 0.0947 me
KCl: rough inputs m = 0.43 me, phonon energy = 26 meV
  rough eps_inf = 2.2, eps_s = 4.8
  kappa = 0.24621
  sqrt((m/me) Ry/(hbar omega)) = 15.001
  radius R = 1.85 nm
  alpha = 3.6933
  alpha range from input rounding = 3.455 to 3.945
  mean phonon number (LLP) = 1.847
  energy shift (LLP) = -96.0 meV
  m*/m, LLP formula = 1.6156
  m*/m, numerical minimization = 1.6156
  m*/m, unexpanded perturbation = 2.6007
  polaron mass (LLP) = 0.6947 me
verified
```
